# Conductance fluctuations of a diffusive wire and their correlation field

## Conventions and result

Wire: length $L$, width $W$, diffusion constant $D$, field $B$ perpendicular to the width and to the axis, charge $e>0$. Double brackets denote covariances over impurity configurations.

- $L_\phi=\sqrt{D\tau_\phi}$, $L_T=\sqrt{\hbar D/k_BT}$.
- $s=2$ counts degenerate spins. $\beta=1$ without a field, $\beta=2$ once the field has removed time-reversed interference.
- $B_c$ is the field difference that halves the covariance $\langle\langle G(B)\,G(B+\Delta B)\rangle\rangle$ at $\beta=2$, for $L\gg L_\phi$.

Without thermal smearing, that is for $L_T$ much longer than the shorter of $L$ and $L_\phi$,

$$\mathrm{var}\,G=\frac{12s^2}{\beta}\Big(\frac{e^2}{h}\Big)^2\sum_{n\ge1}\Big(n^2\pi^2+\frac{L^2}{L_\phi^2}\Big)^{-2}.\tag{1}$$

Limits, in units of $(e^2/h)^2$:

| regime | $\mathrm{var}\,G$ | $B_cWL_\phi/(h/e)$ |
|---|---|---|
| $L\ll L_\phi,L_T$ | $2s^2/(15\beta)$ | not defined here |
| $L_\phi\ll L,L_T$ | $(3s^2/\beta)(L_\phi/L)^3$ | 0.423 |
| $L_T\ll L_\phi\ll L$ | $(2\pi s^2/3\beta)\,L_T^2L_\phi/L^3$ | 0.955 |

For $s=2$, $\beta=1$ the first row gives an rms value of 0.730 $e^2/h$.

## Reduction to one correlator

Take two copies of the wire with the same impurities, at energies differing by $E$ and in fields $B_1,B_2$. Let $T_i$ be the total transmission of copy $i$ for one spin. Both routes must find the correlator $C$ of $T_1$ and $T_2$ that comes from one kind of interference mode.

**Damping.** An amplitude of copy 1 interferes with the conjugate amplitude of copy 2 on the same path (diffuson) or on the reversed path (cooperon). The pair collects the phase $(e/\hbar)\int(\mathbf A_1\mp\mathbf A_2)\cdot d\mathbf l$. Choose $A_x=-By$ with $y$ measured from the axis. For $W\ll L,L_\phi$ the mode is uniform across the wire. To second order in the field, $\langle y^2\rangle=W^2/12$ gives

$$\Lambda^2_{D,C}=\frac1{L_\phi^2}+\frac{1}{12}\Big(\frac{eW(B_1\mp B_2)}{\hbar}\Big)^2-\frac{iE}{\hbar D}.\tag{2}$$

**Spin and temperature.** Without spin-orbit and spin-flip scattering, each spin $\sigma=\pm1$ is a spinless problem shifted by half the Zeeman energy $E_Z=g\mu_BB$. With the Fermi function $f$,

$$\langle\langle G_1G_2\rangle\rangle=\Big(\frac{e^2}{h}\Big)^2\sum_{\sigma\sigma'}\sum_{m=D,C}\int dE\,K(E)\,C_m\!\Big(E+\tfrac{\sigma-\sigma'}2E_Z\Big),\tag{3}$$

$$K(E)=\int dE'f'(E')f'(E'+E)=\frac{1}{k_BT}\,\frac{x\coth(x/2)-2}{4\sinh^2(x/2)},\quad x=\frac{E}{k_BT}.$$

Hence $\int K\,dE=1$ and $K(0)=1/(6k_BT)$. At $E_Z=0$ the sums in (3) give the factor $s^2\cdot2/\beta$.

**Claim**, to be derived twice:

$$C=\sum_{n\ge1}\Big[\frac4{|\lambda_n|^2}+2\,\mathrm{Re}\frac1{\lambda_n^2}\Big],\qquad\lambda_n=n^2\pi^2+\Lambda^2L^2.\tag{4}$$

At $E=0$ and $\Lambda=1/L_\phi$ this is $6\sum\lambda_n^{-2}$, and (3) turns it into (1).

## Route A: build the wire slice by slice

**Step 1: one slice.** Let $N$ be the number of channels per spin, $r_i$ the $N\times N$ reflection matrix of copy $i$ seen from its right end, and $\langle X\rangle=N^{-1}\mathrm{tr}X$. Add a slice of thickness $dL=\ell\,ds$ on the right. Its reflection matrix $\rho$ is an isotropic complex Gaussian:

$$\overline{\rho X\rho^\dagger}=\langle X\rangle\,ds,\qquad\overline{\rho X\rho}=0.$$

This fixes the length $\ell$. Multiple reflection between slice and wire, with unitarity of the slice to second order in $\rho$, gives

$$dr_i=\rho-r_i\rho^\dagger r_i-r_i\,ds.$$

The transmission phases of the slice cancel within one copy. Between copies they multiply $\langle r_1^\dagger r_2\rangle$ by $1-k^2ds$.

**Step 2: useful matrices.** Set $\tau=1-rr^\dagger$, $\tilde\tau=1-r^\dagger r$, $y=\tau r$, $\theta=\langle\tau\rangle$. Then $T=N\theta$. The Itô rule, which keeps products of two $\rho$, yields

$$d\tau=-\tau\rho r^\dagger-r\rho^\dagger\tau+[\theta-(1+\theta)\tau]\,ds,$$
$$dy=\tau\rho\tilde\tau-r\rho^\dagger y-y\rho^\dagger r-(1+2\theta)y\,ds.$$

**Step 3: closed equations.** Define

$$q=1-\langle r_1^\dagger r_2\rangle,\quad a=\langle r_1^\dagger y_2\rangle,\quad n=\langle\tau_1\tau_2\rangle,\quad M=\langle y_1^\dagger y_2\rangle.$$

At leading order in $N$ the mean of a product of traces factorises. Take $s\gg1$ and $k\sim1/s$, so that $\theta,q,a,n,M$ are of order $1/s$, and keep order $1/s^2$. The phase damping then survives in the equation for $q$ and drops out of the others. With a prime for $d/ds$:

$$\theta'=-\theta^2,\qquad q'=k^2-q^2,$$
$$a'=\theta^2-2(\theta+q)a,\qquad n'=2\theta^2-2(\theta+\mathrm{Re}\,q)n,$$
$$M'=-2(2\theta+q)M+n^2+2a^2.$$

In $M'$ the term $n^2$ comes from pairing $\tau_1\rho\tilde\tau_1$ with $\tau_2\rho\tilde\tau_2$, since $\langle\tilde\tau_1\tilde\tau_2\rangle$ obeys the equation of $n$. The term $2a^2$ comes from the two crossed pairings of $r\rho^\dagger y$ with $y\rho^\dagger r$, since $\langle y_1^\dagger r_2\rangle$ obeys the equation of $a$.

The noise of $T_i$ is $-\mathrm{tr}(\rho y_i^\dagger+\rho^\dagger y_i)$ and its drift is $-T_i^2/N$. Linearising the drift about the mean gives

$$C'=-4\theta C+2\,\mathrm{Re}\,M.\tag{5}$$

**Step 4: meaning of $k$.** The first two equations give $\theta=1/s$ and $q=k\coth ks$. Now $\langle r_1^\dagger r_2\rangle$ is the reflected flux of a diffusing pair with damping $\Lambda^2$. Inside the wire its density varies as $\sinh\Lambda(L-x)$, with $x$ measured from the entrance. The missing flux is $\ell$ times the logarithmic slope at the entrance, $\ell\Lambda\coth\Lambda L$. The factor $\ell$ follows from the undamped case $q=1/s=\ell/L$. Hence $k=\ell\Lambda$ and $ks=\Lambda L$.

**Step 5: integrate.** Write $S_k=\sinh ks$. Integrating factors give, with homogeneous solutions of higher order in $1/s$ dropped,

$$a=\frac{1}{s^2S_k^2}\int_0^sS_k^2\,ds',\qquad n=\frac{2}{s^2|S_k|^2}\int_0^s|S_k|^2\,ds'.$$

For $k\to0$ these are $a=1/(3s)$ and $n=2/(3s)$, whence $M=2/(15s)$, and (5) gives $C=1/15$.

For general $k$ treat $k$ and $j=k^*$ as independent. Let

$$J=\int_0^sS_kS_j\,ds',\qquad H_{kj}=\frac{4}{S_k^2}\int_0^s\frac{J^2}{S_j^2}\,ds'.$$

The equation for $M$ becomes $s^4M=H_{kk^*}+\tfrac12H_{kk}$. Insert

$$J=\frac{kS_j\cosh ks-jS_k\cosh js}{k^2-j^2}$$

and integrate the term with $\coth^2js$ by parts. The mixed terms cancel, leaving

$$H_{kj}=\frac{4}{(k^2-j^2)^2}\Big[\frac{k^2+j^2}{2k}\coth ks+\frac{(k^2-j^2)s}{2S_k^2}-j\coth js\Big].$$

**Step 6: recognise the mode sum.** Let $\mu_n(k)=n^2\pi^2/s^2+k^2$. From

$$\sum_{n\ge1}\frac1{\mu_n(k)}=\frac{s\coth ks}{2k}-\frac1{2k^2}$$

and partial fractions,

$$H_{kj}+H_{jk}=\frac{d}{ds}\sum_{n\ge1}\frac{4}{\mu_n(k)\mu_n(j)}.$$

The limit $j\to k$ gives $H_{kk}=\frac{d}{ds}\sum2/\mu_n^2$. Equation (5) reads $(s^4C)'=2s^4\,\mathrm{Re}M=H_{kk^*}+H_{k^*k}+\mathrm{Re}H_{kk}$, so

$$s^4C=\sum_{n\ge1}\Big[\frac4{|\mu_n|^2}+2\,\mathrm{Re}\frac1{\mu_n^2}\Big].$$

With $\lambda_n=s^2\mu_n$ this is (4).

**Step 7: time reversal.** In zero field $\rho$ is symmetric and a second contraction appears. Inside the single traces of step 3 it costs a factor $1/N$. In the covariance of the noise of $T_1$ and $T_2$ it adds $\langle y_1^\dagger y_2^{\mathsf T}\rangle$. Transposition replaces copy 2 by its time reverse, with field $-B_2$. The added term is therefore the same $C$ with $\Lambda_C$ in place of $\Lambda_D$, as (3) states.

**Step 8: limits from the sum.**

- $L\ll L_\phi$: $\sum(n\pi)^{-4}=1/90$, so $C=1/15$.
- $L\gg L_\phi$: the sum becomes an integral, $\sum\lambda_n^{-2}\to\frac14(L_\phi/L)^3$, so $C=\frac32(L_\phi/L)^3$.
- $L_T\ll L_\phi\ll L$: $C$ varies with $E$ on the scale $\hbar D/L_\phi^2\ll k_BT$, so $K(E)\to K(0)$. Put $\varepsilon=EL^2/(\hbar D)$ and let $\lambda_n^0$ be $\lambda_n$ at $E=0$. The first term of (4) integrates to $4\pi/\lambda_n^0$ and the second to zero. With $\sum1/\lambda_n^0\to L_\phi/(2L)$,

$$\int dE\,K\,C=\frac16\,\frac{L_T^2}{L^2}\,4\pi\,\frac{L_\phi}{2L}=\frac\pi3\,\frac{L_T^2L_\phi}{L^3}.$$

Multiplying each by $2s^2/\beta$ fills the variance column of the table.

**Step 9: correlation field.** At $\beta=2$ the diffuson remains. A field difference replaces $L_\phi^{-2}$ by $L_\phi^{-2}(1+X)$ with $X=(eWL_\phi\Delta B/\hbar)^2/12$. The Zeeman shift between the copies is taken as small against $\hbar D/L_\phi^2$. Without smearing the covariance scales as $(1+X)^{-3/2}$, with smearing as $(1+X)^{-1/2}$. Setting each to $1/2$ gives $X=2^{2/3}-1$ and $X=3$, hence

$$\frac{B_cWL_\phi}{h/e}=\frac{\sqrt{12(2^{2/3}-1)}}{2\pi}\quad\text{and}\quad\frac3\pi .$$

## Route B: twist the ends of a matrix field

**Step 1: generating function.** Let $t_i$ be the transmission matrix of copy $i$ and

$$F_i(\varphi_i)=\mathrm{tr}\ln\!\big[1-\sin^2(\varphi_i/2)\,t_it_i^\dagger\big]=-\tfrac14\varphi_i^2\,T_i+O(\varphi_i^4).$$

Thus $C$ is 16 times the coefficient of $\varphi_1^2\varphi_2^2$ in $\langle\langle F_1F_2\rangle\rangle$.

In the diffusive nonlinear sigma model, $e^{F_i}$ is the partition function of a matrix field $Q$ with $Q^2=1$, acting in retarded–advanced space (Pauli matrices $\tau_{x,y,z}$). The reservoirs fix $Q=\tau_z$ at the left and $Q=\tau_z\cos\varphi_i+\tau_x\sin\varphi_i$ at the right. The gradient action is proportional to $\int dx\,\mathrm{tr}(\partial_xQ)^2$.

Use $n_i$ fermionic replicas of copy $i$. The logarithm of the averaged partition function contains $n_1n_2\langle\langle F_1F_2\rangle\rangle$.

**Step 2: saddle point.** Within each copy retarded and advanced energies are equal, so $Q$ turns uniformly by $\varphi_i$ along the wire. Write $Q=R\,q\,R^{-1}$ with $R=e^{xX}$ and $X=-i\hat\varphi\tau_y/(2L)$, where $\hat\varphi$ is diagonal in the copies. Then $q=\tau_ze^{w}$ with $w$ anti-Hermitian and anticommuting with $\tau_z$. To second order

$$\mathrm{tr}(\partial_xQ)^2\to-\mathrm{tr}(\partial_xw)^2+\mathrm{tr}[X,w]^2 .$$

**Step 3: the block joining the copies.** Its two complex entries $u,v$ are the retarded–advanced and advanced–retarded pairs. They give

$$\tfrac12\mathrm{tr}[X,w]^2=-\frac{\varphi_1^2+\varphi_2^2}{4L^2}(|u|^2+|v|^2)-\frac{\varphi_1\varphi_2}{2L^2}(u^*v+v^*u).$$

At zero twist $u$ and $v$ are damped diffusion modes with eigenvalues $\lambda_n$ and $\lambda_n^*$. Their profiles are $\sin(n\pi x/L)$, because $Q$ is fixed at both ends. Energy and damping act as unit matrices in retarded–advanced space, so they commute with $R$ and keep their form. For mode $n$ the quadratic form has the matrix

$$A_n=\begin{pmatrix}\lambda_n-\frac{\varphi_1^2+\varphi_2^2}4&-\frac{\varphi_1\varphi_2}2\\[2pt]-\frac{\varphi_1\varphi_2}2&\lambda_n^*-\frac{\varphi_1^2+\varphi_2^2}4\end{pmatrix}.$$

**Step 4: Gaussian integral.** There are $n_1n_2$ such complex pairs, each contributing $1/\det A_n$. The stiffness of the action multiplies all eigenvalues alike and leaves the twist dependence unchanged. Up to a constant,

$$\langle\langle F_1F_2\rangle\rangle=-\sum_{n\ge1}\ln\det A_n.\tag{6}$$

The diagonal entries contribute $\frac18\mathrm{Re}\,\lambda_n^{-2}$ to the coefficient of $\varphi_1^2\varphi_2^2$, the off-diagonal ones $\frac14|\lambda_n|^{-2}$. Multiplication by 16 gives (4). In zero field the time-reversed copy supplies a second block with $\Lambda_C$, which is the cooperon term of (3).

**Step 5: limits from the determinant.** At $E=0$ the eigenvalues of $A_n$ are $n^2\pi^2+w_\pm^2$ with $w_\pm^2=L^2/L_\phi^2-\frac14(\varphi_1\pm\varphi_2)^2$. The product formula for $\sinh$ turns (6) into

$$\langle\langle F_1F_2\rangle\rangle=-\sum_\pm\ln\frac{\sinh w_\pm}{w_\pm}.$$

In $\sum_\pm[\frac12(\varphi_1\pm\varphi_2)]^4$ the coefficient of $\varphi_1^2\varphi_2^2$ is $3/4$.

- $L\ll L_\phi$: with $z_\pm=\frac12(\varphi_1\pm\varphi_2)$ the summand is $-\ln(\sin z_\pm/z_\pm)$, whose quartic term is $z_\pm^4/180$. So $C=16\cdot\frac34\cdot\frac1{180}=\frac1{15}$.
- $L\gg L_\phi$: the twist dependence is $-\sum_\pm w_\pm$, whose quartic term is $\frac18(L_\phi/L)^3z_\pm^4$. So $C=\frac32(L_\phi/L)^3$.
- $L_T\ll L_\phi\ll L$: integrate (6) over $\varepsilon$ first, using $\int d\varepsilon\ln(P^2+\varepsilon^2)=2\pi P+\text{const}$. Each mode gives

$$-2\pi\sqrt{\big(\lambda_n^0-\tfrac14(\varphi_1+\varphi_2)^2\big)\big(\lambda_n^0-\tfrac14(\varphi_1-\varphi_2)^2\big)} .$$

The coefficient of $\varphi_1^2\varphi_2^2$ is $\pi/(4\lambda_n^0)$, so $\int d\varepsilon\,C=4\pi\sum1/\lambda_n^0\to2\pi L_\phi/L$. The weight $K(0)\hbar D/L^2=L_T^2/(6L^2)$ gives $\frac\pi3L_T^2L_\phi/L^3$.

The factor $2s^2/\beta$ again completes the variance column.

**Step 6: correlation field.** In the long-wire determinant a field difference changes $L/L_\phi$ into $(L/L_\phi)\sqrt{1+X}$, with $X$ from (2) and the Zeeman shift between the copies again taken as small. The quartic coefficient falls as $(1+X)^{-3/2}$, its energy integral as $(1+X)^{-1/2}$. The values $X=2^{2/3}-1$ and $X=3$ give the two entries 0.423 and 0.955.

## What each route assumes

**Both routes**

- Diffusive transport across and along the wire, $W\ll L,L_\phi$, and mean conductance much larger than $e^2/h$.
- Dephasing that acts as one decay rate $1/\tau_\phi$ of the interference modes between copies.
- No spin-orbit or spin-flip scattering, non-interacting electrons apart from $\tau_\phi$, and reservoirs that absorb every mode at the ends.
- A field that does not bend the classical paths.

**Route A**

- Statistically independent slices whose reflection mixes all $N$ channels isotropically.
- Factorisation of traces at large $N$, and $L\gg\ell$.
- The classical diffusion law, used to identify $k$ with $\ell\Lambda$.
- No replicas and no field theory.

**Route B**

- The sigma-model action with its boundary condition as the starting point.
- Continuation in the replica numbers $n_i\to0$.
- Gaussian fluctuations about the uniformly twisted saddle point.
- No slice model and no isotropy in channel space.

## A metal line: orbital step, then Zeeman step

Consider a model metal line with $L\gg L_\phi$ and no thermal smearing. Assumed parameters: $W=$ 150 nm, $L_\phi=$ 1000 nm, $D=$ 150 cm²/s, $g=$ 2.

For a mode with $\Lambda^2=z/L_\phi^2$ the sum (4) becomes an integral:

$$C=\Big(\frac{L_\phi}{L}\Big)^3c(z),\qquad c(z)=\frac{1}{|z|\,\mathrm{Re}\sqrt z}+\frac12\mathrm{Re}\,z^{-3/2}.$$

Let $b=(2eWL_\phi B/\hbar)^2/12$ be the cooperon damping and $\eta=E_ZL_\phi^2/(\hbar D)$ the Zeeman ratio. Equation (3) with equal fields in both copies reads

$$\mathrm{var}\,G=\Big(\frac{e^2}{h}\Big)^2\Big(\frac{L_\phi}{L}\Big)^3\,2\,[c(1)+c(1+i\eta)+c(1+b)+c(1+b+i\eta)].$$

In the last row below the two cooperon terms are set to zero.

| $B$ (T) | $b$ | $\eta$ | $\mathrm{var}\,G$ in $(e^2/h)^2(L_\phi/L)^3$ | ratio to $B=0$ |
|---|---|---|---|---|
| 0 | 0 | 0 | 12.0 | 1 |
| 0.03 | 15.6 | 0.352 | 5.75 | 0.479 |
| 5 | set to infinity | 58.6 | 3.00 | 0.250 |

- **Orbital step.** Removing the cooperon changes $\beta$ from 1 to 2: limiting ratio $1/2$.
- **Zeeman step.** For $\eta\gg1$ the two spins fluctuate independently. The sum over spin pairs falls from $s^2=4$ to 2: limiting ratio $1/4$.

The computed ratios lie within a tenth of these limits. With smearing, $L_T\ll L_\phi$, the cross-spin terms carry the weight $K(E_Z)$ instead of $K(0)$, so the Zeeman step then requires $E_Z\gg k_BT$.

For the same $W$ and $L_\phi$ the correlation field is 0.0117 T without smearing and 0.0263 T with it. At the first value the Zeeman shift of one spin between the copies, $\frac12g\mu_BB_c$, is below a tenth of $\hbar D/L_\phi^2$.